# Parallel tempering for fringe-order ambiguity in film thickness

## The decision: one thickness or several

An interference measurement of a transparent film can return a thickness with a standard deviation below one nanometre and still be wrong by more than two hundred. Before quoting a value one must decide whether to report a single thickness, or several fringe orders with a probability for each. That decision rests on the relative weights of well-separated posterior peaks. A sampler that explores one peak perfectly says nothing about them.

With thickness as the sole unknown, direct integration gives the weights. Parallel tempering is useful when further unknowns make a grid expensive; the one-dimensional problem is where its answer can be checked.

## Reflectance and posterior

Light of vacuum wavelength $\lambda$ falls normally from air on a film of thickness $d$ and index $n$, on a substrate of index $n_s$. All media are lossless, and light from the back of the substrate is excluded. Let $k=2\pi/\lambda$. The field is $e^{ikz}+\rho e^{-ikz}$ in air, $ae^{inkz}+be^{-inkz}$ in the film, and a transmitted wave in the substrate. Continuity of the field and its derivative at $z=0$ gives

$$1+\rho=a+b,\qquad 1-\rho=n(a-b).$$

At $z=d$, dividing the derivative condition by the field condition removes the transmitted amplitude:

$$n(ae^{inkd}-be^{-inkd})=n_s(ae^{inkd}+be^{-inkd}).$$

Collecting $a$ and $b$ gives $b=s\,e^{i\theta}a$, with

$$s=\frac{n-n_s}{n+n_s},\qquad \theta=2nkd=\frac{4\pi nd}{\lambda}.$$

The ratio of the two conditions at $z=0$ is then

$$\frac{1-\rho}{1+\rho}=n\,\frac{1-se^{i\theta}}{1+se^{i\theta}}.$$

Solving for $\rho$ and dividing numerator and denominator by $1+n$,

$$\rho=\frac{r+se^{i\theta}}{1+rse^{i\theta}},\qquad r=\frac{1-n}{1+n}.$$

The squared modulus has numerator $r^2+s^2+2rs\cos\theta$ and denominator $D=1+r^2s^2+2rs\cos\theta$. Their difference is $(1-r^2)(1-s^2)$, so

$$R=1-\frac{(1-r^2)(1-s^2)}{D},\qquad
g\equiv\frac{\partial R}{\partial\theta}=-\frac{2rs(1-r^2)(1-s^2)\sin\theta}{D^2}.$$

Measurements $y_i$ at $N$ wavelengths have independent Gaussian noise of known standard deviation $\sigma$. The prior is uniform in a window, so inside it

$$p(d\mid y)\propto e^{-E(d)},\qquad E(d)=\frac12\sum_{i=1}^{N}\left[\frac{y_i-R_i(d)}{\sigma}\right]^2.$$

Here $E$ is a dimensionless misfit. A non-uniform prior would multiply the odds between two peaks by the ratio of its densities there, if it varies little across each peak.

## What separates the fringe orders

At one wavelength $\lambda_0$, $R$ is unchanged by $\theta\to\theta+2\pi$, which moves the thickness by $\Lambda=\lambda_0/(2n)$. It is also unchanged by $\theta\to-\theta$. A finite band breaks both symmetries, by different amounts.

Let $q_i=1/\lambda_i$. Changing the order by $m$ while changing the thickness by $\Delta$ produces the phase mismatch $xq_i-2\pi m$, where $x=4\pi n\Delta$. For noise-free data and small mismatch, the reflectance error is $g_i(xq_i-2\pi m)$. Write $S_j=\sum_i g_i^2q_i^j$. Then

$$E=\frac{1}{2\sigma^2}\left(x^2S_2-4\pi mxS_1+4\pi^2m^2S_0\right).$$

The thickness is free to readjust, so $x$ is chosen to minimise this: $x=2\pi mS_1/S_2$. Substitution gives the cost of the wrong order,

$$A_m=\frac12\left(\frac{2\pi m}{\sigma}\right)^2\left(S_0-\frac{S_1^2}{S_2}\right).$$

For equal slopes $g_i=g$, $S_j=Ng^2\langle q^j\rangle$, and this becomes

$$A_m=2\pi^2m^2N\left(\frac g\sigma\right)^2\frac{\operatorname{Var}(q)}{\langle q^2\rangle}.$$

In this regime the noise-free log odds grow as the square of the bandwidth. At zero bandwidth the cost vanishes, and repeated readings at one wavelength cannot distinguish the orders.

The reflected solution $\theta\to-\theta$ has thickness $d'$ with $4\pi n(d+d')/\lambda_0=2\pi M$, $M$ an integer. Away from $\lambda_0$ its mismatch is that of an order shift by $M$ instead of $m$. In the example below $M$ is at least 8 within the window, so the equal-slope estimate puts its cost near $64A_1$. This separation fails near a reflectance extremum. There $g$ tends to zero, the two solutions merge, and terms quadratic in the phase are needed.

### Noise in the log odds

Write $y_i=R_i+\sigma\varepsilon_i$, with $\varepsilon_i$ standard normal. In the linear regime the scaled residual at order $m$ is

$$\varepsilon_i-\frac{x}{\sigma}g_iq_i+\frac{2\pi m}{\sigma}g_i.$$

Minimising over $x$ removes the component along the vector $g_iq_i$. What remains of $g_i$ is $v_i=g_i(1-q_iS_1/S_2)$, whose squared length is $S_0-S_1^2/S_2$. Squaring the remaining residual, halving it and subtracting the value at $m=0$ gives

$$E_m-E_0=A_m+m\sqrt{2A_1}\,z,\qquad z=\frac{\sum_i\varepsilon_iv_i}{\sqrt{\sum_i v_i^2}}.$$

The variable $z$ is standard normal. Order $+1$ fits better than the true order when $z<-\sqrt{A_1/2}$, and order $-1$ when $z>\sqrt{A_1/2}$. These events exclude each other. When both neighbours lie in the window and the peaks have equal widths, the probability that the best peak is a wrong one is therefore

$$P_{\rm wrong}\simeq 2\Phi\!\left(-\sqrt{A_1/2}\right),$$

where $\Phi$ is the normal cumulative distribution. More distant orders add nothing, since they require a larger $|z|$ of the same sign.

## Direct integration and Laplace's method

Divide the window into cells with edges $d_0+(m\pm\frac12)\Lambda$, where $d_0$ is the simulated thickness, used here for labelling. The probability of mode $m$ is

$$P_m=\frac{\int_{{\rm cell}\ m}e^{-E(d)}\,dd}{\int_{\rm window}e^{-E(d)}\,dd}.$$

The grid must resolve the peak width, not just the fringe period. Near a peak $\partial R/\partial d=4\pi ng/\lambda_0$. Summing the squares of this slope over $N$ channels and dividing by $\sigma^2$ gives the curvature of $E$, hence

$$\sigma_d\simeq\frac{\sigma\lambda_0}{4\pi n|g|\sqrt N}.$$

Expanding $E$ to second order about the minimum $d_m$ gives $\int e^{-E}dd\simeq e^{-E_m}\sqrt{2\pi/E''_m}$, so

$$P_m\simeq\frac{e^{-E_m}/\sqrt{E''_m}}{\sum_j e^{-E_j}/\sqrt{E''_j}}.$$

This needs narrow, isolated peaks away from the window edges. It also needs a list of all important peaks, which the integral does not.

## The tempered sampler

Introduce replicas with densities $\pi_\beta(d)\propto e^{-\beta E(d)}$ in the same window. At $\beta=1$ this is the posterior; at $\beta=0$ it is the prior. One sweep consists of the following operations.

1. For each replica with $\beta>0$, propose a Gaussian step. Reject it outside the window; otherwise accept with probability $\min(1,e^{-\beta\Delta E})$. A harmonic peak has width proportional to $\beta^{-1/2}$, so the step is $2.4\,\sigma_d\beta^{-1/2}$.
2. Replace the replica at $\beta=0$ by an independent draw from the prior.
3. Propose exchanges between neighbouring replicas, using the pairs (1,2), (3,4), … on one sweep and (2,3), (4,5), … on the next.

For replicas $a$ and $b$ the joint density is the product $\pi_a(d_a)\pi_b(d_b)$. The normalising constants cancel in the ratio of exchanged to original density:

$$\frac{\pi_a(d_b)\pi_b(d_a)}{\pi_a(d_a)\pi_b(d_b)}
=e^{-\beta_aE_b-\beta_bE_a+\beta_aE_a+\beta_bE_b}
=e^{(\beta_a-\beta_b)(E_a-E_b)}.$$

Accepting with the smaller of 1 and this ratio makes the flows between the two arrangements equal. Each operation leaves the product density invariant, and so does their sequence. The marginal at $\beta=1$ is therefore the posterior, whatever the ladder. The ladder affects the speed.

### Spacing of the ladder

Let $a$ be colder, $\beta_a>\beta_b$. In equilibrium the mean acceptance is

$$\bar\alpha=\iint\min[\pi_a(x)\pi_b(y),\,\pi_a(y)\pi_b(x)]\,dx\,dy.$$

Where $E(x)>E(y)$ the first product is the smaller, and this region contributes $P(E_a>E_b)$. The other region contributes the same amount after $x$ and $y$ are relabelled. Thus

$$\bar\alpha=2P(E_a>E_b).$$

In one harmonic peak, $E_a=u_a^2/(2\beta_a)$ and $E_b=u_b^2/(2\beta_b)$, with $u_a,u_b$ independent standard normals. With $\varrho=\beta_a/\beta_b$, the condition becomes $|u_a/u_b|>\sqrt\varrho$. The ratio of two such normals has a Cauchy distribution, so

$$\bar\alpha=2\left(1-\frac2\pi\arctan\sqrt\varrho\right)=\frac4\pi\arctan\frac1{\sqrt\varrho}.$$

Only the ratio enters, which favours a geometric ladder. For $\varrho=3$, $\arctan(1/\sqrt3)=\pi/6$ and $\bar\alpha=2/3$.

The ladder should descend until $\beta$ times the largest misfit is of order one. The last exchange, with the prior, then remains likely. The number of levels thus grows as the logarithm of the misfit range. With $k$ harmonic parameters the mean and variance of $\beta E$ are both $k/2$. For large $k$, keeping neighbouring energy distributions overlapped requires $\varrho-1$ to shrink as $k^{-1/2}$. The factor of three suits this one-dimensional problem and should not be carried over unchanged.

## Example: an oxide film on SiC

Take $n=1.46$, $n_s=2.63$ and $d_0=1030$ nm, with a prior window from 500 to 1500 nm. Five channels lie at 629, 631, 633, 635 and 637 nm, and $\sigma=0.004$ in absolute reflectance. The noise is a fixed, chosen set, $\varepsilon=(0.6,-0.9,0.3,0.8,-0.5)$.

The fringe period is $633/(2\times1.46)=216.8$ nm. At the central wavelength $|g|=0.0941$ per radian, so

$$\sigma_d\simeq\frac{0.004\times633}{4\pi(1.46)(0.0941)\sqrt5}=0.66\ {\rm nm}.$$

Integration over the central mode also gives 0.66 nm. For equally spaced channels $\operatorname{Var}(q)/\langle q^2\rangle\simeq8/633^2=2.00\times10^{-5}$, and

$$A_1\simeq2\pi^2(5)\left(\frac{0.0941}{0.004}\right)^2(2.00\times10^{-5})=1.09.$$

The slope-weighted formula gives 1.06 and direct minimisation of noise-free misfit 1.05. Most of the small discrepancy therefore comes from the unequal slopes.

For this noise, $v_i$ is nearly proportional to $\lambda_i-\lambda_0$, so $z\simeq(-1.2+0.9+0.8-1.0)/\sqrt{10}=-0.16$. The predicted misfit differences are $1.06\mp0.23$ for $m=\pm1$, or 0.83 and 1.29. The fitted minima give $1.892-1.066=0.826$ and $2.358-1.066=1.292$. The preference for $+1$ over $-1$ is thus almost entirely a consequence of the noise.

| Mode | Peak (nm) | Integral | Tempering | Standard error |
|---:|---:|---:|---:|---:|
| −2 | 596.5 | 0.00498 | 0.00484 | 0.00014 |
| −1 | 813.3 | 0.1565 | 0.1586 | 0.0022 |
| 0 | 1030.1 | 0.5722 | 0.5693 | 0.0038 |
| +1 | 1246.9 | 0.2523 | 0.2535 | 0.0029 |
| +2 | 1463.8 | 0.0141 | 0.0138 | 0.0003 |

The integral uses a spacing of 0.01 nm; a spacing of 0.1 nm changes no mode probability by as much as $10^{-6}$. Laplace's method agrees with the integral to all five printed decimals.

### Sampling error

The ladder is $\beta=1,3^{-1},\ldots,3^{-6},0$. Two hundred independent ensembles start from prior draws. Each discards 500 sweeps and keeps 6000. If $f_{jm}$ is the fraction of kept sweeps that ensemble $j$ spends in mode $m$, the estimate is the mean of $f_{jm}$ over $j$. Its standard error is the standard deviation between ensembles divided by $\sqrt{200}$. Correlation within a run is included without a model for it. An insufficient burn-in, shared by all ensembles, would not be revealed by this error; comparison with the integral can reveal it.

The largest deviation from the integral is 1.01 standard errors. For the ratio of mode $+1$ to mode 0, integration gives $0.2523/0.5722=0.441$ and tempering $0.2535/0.5693=0.445$, a relative difference of 1.0%. To first order, the relative standard error of this ratio cannot exceed the sum of the two separate relative errors, $1.1\%+0.7\%=1.8\%$, whatever their correlation.

For the central mode, $P(1-P)/{\rm SE}^2$ gives about 17,400 effective independent draws from 1.2 million kept cold states, or one per 69 sweeps. Yet the cold replica changes mode every 6.3 sweeps on average. Counting each mode change as an independent draw would overstate the information.

The six sampled exchange rates at ratio three lie between 0.52 and 0.63, below the harmonic 0.67. The exchange with the prior, to which that value does not apply, has a rate of 0.65. All seven agree with $2P(E_a>E_b)$, evaluated from the integrated energy distributions, to about 0.001. The posterior is not one harmonic peak, and the identity, unlike the arctangent, does not assume that it is.

For contrast, 100 ordinary Metropolis chains were started in each of the five peaks, with the same cold step size. After 6000 sweeps none of the 500 had left its mode. Their mode frequencies remain 0.2 each, set by the starting points. The misfit barrier from the central mode to mode $+1$ is about 1750, so longer runs of this kind are no practical remedy.

Tempering used $200\times8\times6500=10.4$ million proposed states, whereas the coarser integration grid has 10,001 points. For thickness alone, integration is the better calculation.

## Do the probabilities mean what they say?

Agreement with integration tests the sampler, not the interpretation of the posterior. For given data, the most probable cell is correct with probability $\max_mP_m$. Averaged over thicknesses drawn from the prior and over fresh noise, the fraction of correct choices must equal the mean of $\max_mP_m$. In 4000 simulated measurements, with posteriors found by integration, the mean stated probability was 0.492 and the correct fraction 0.487. The standard error was 0.007. This supports calibration when the measurement model is true; it gives no protection against a false model.

## Choosing the band

Suppose noise-free odds of 1000:1 against a neighbour are wanted, with $d_0$, $N$, $\sigma$ and the central wavelength held fixed. The equal-slope law requires $A_1=\ln1000=6.91$ and suggests a channel spacing of $2\sqrt{6.91/1.09}=5.0$ nm. Direct minimisation at that spacing gives only 5.42, or 225:1, for order $+1$, and about 5.9 for order $-1$. The phase in the outer channels now differs by about 0.47 rad from that at the band centre, where $|\sin\theta|$ is almost 1. The resulting loss in $\sin^2\theta$, weighted by squared distance from the band centre, reduces the cost to about 0.82 of the target; the actual ratio for order $+1$ is 0.78. The law is a starting point, to be followed by direct minimisation.

Even correct noise-free odds do not state the failure rate. In the linear noise formula, $A_1=5.42$ gives $P_{\rm wrong}\simeq2\Phi(-1.65)\simeq0.10$. For the original band, $A_1=1.06$ gives about 0.47. A failure rate of 0.001 needs $A_1\simeq22$, for an interior mode under the same assumptions. Widening this five-channel band is not a reliable way to reach it. Once the outer channels approach reflectance extrema the cost stops growing: direct minimisation gives 9.7 for the cheaper neighbour at a spacing of 10 nm, 6.8 at 14 nm and 11.6 at 20 nm. More channels or lower noise are then needed, since the cost scales as $N/\sigma^2$. When the two neighbours have very different costs, as at 20 nm, only the cheaper one contributes and the factor 2 in $P_{\rm wrong}$ drops out.

## What a real wafer changes

The indices are rough typical values for a silicon oxide and SiC in red light. A film near one micrometre is representative of a thick deposited oxide, not of a gate oxide, which is far thinner. A band of 8 nm is much narrower than that of a usual spectroscopic reflectometer; it was chosen to expose the ambiguity. Three errors were tried by refitting: in film index, reflectance scale and film dispersion. At the sizes chosen, the first moves the peak most. An index error of 0.005 moves the central peak by $-3.4$ nm, five times its random width, while its probability changes only from 0.572 to 0.576. The approximate invariance of $nd$ predicts $-1030(0.005)/1.46=-3.5$ nm. A narrow peak is therefore no proof of an accurate thickness.

Reflectances recorded 2% too high shift the central peak by 0.87 nm and lower its probability to 0.544; an error of the opposite sign raises it. A film dispersion of $-3\times10^{-5}$ per nm, put into the fit but absent from the simulated data, hardly moves the peak but raises its probability to 0.585. The reason is that dispersion multiplies the phase slope across the band by $1-(\lambda/n)\,dn/d\lambda=1.013$. At order $2nd_0/\lambda_0=4.75$ this imitates an order shift of 0.06. The same factor stretches the phase difference between orders and raises the cost of a wrong one by about 2.6%. The two effects contribute about equally to the rise in probability. The imitated shift grows in proportion to thickness and would reach half an order near 8 µm, so dispersion must be included for thick films. The substrate index matters too: an error of $\pm0.02$ in $n_s$ moves the central peak by about $\mp0.7$ nm and changes its probability by $+0.015$ or $-0.020$, comparable to the scale error. A SiC dispersion of about $-2.5\times10^{-4}$ per nm raises the probability by about 0.003.

For a non-absorbing wafer, light returned by a polished back face would add 0.161 to the reflectance, more than the front signal of about 0.117. Doped SiC absorbs, which lowers this: an absorption coefficient of 5 cm$^{-1}$ over 350 µm gives 0.113, and 20 cm$^{-1}$ gives 0.039. It must be suppressed or modelled; 1% of it adds 0.0016, or $0.4\sigma$, in every channel. At the simulated thickness, a channel width of 1 nm changes $R$ by at most $3\times10^{-6}$. An assumed SiC birefringence of 0.05 with a 4° off-cut changes it by $3\times10^{-5}$. Both are negligible beside $\sigma$ here. The main values are listed in the numerical output below.

## Numbers as computed

```
indices (1): film 1.46, SiC 2.63
simulated thickness 1030 nm; prior 500-1500 nm
channels (nm): 629 631 633 635 637
chosen noise (sigma): 0.6 -0.9 0.3 0.8 -0.5
reflectance noise sigma (1): 0.004
simulated reflectance (1): 0.13705 0.12246 0.11846 0.11153 0.09736
fringe period: 216.78 nm; phase slope |g|: 0.09408 /rad
peak deviation: formula 0.656, integral 0.662 nm
mean thickness within central mode: 1030.091 nm
mode | peak nm | E (1) | P integral | P Laplace | P tempering | SE
-2 | 596.46 | 5.802 | 0.00498 | 0.00498 | 0.00484 | 0.00014
-1 | 813.27 | 2.358 | 0.15649 | 0.15649 | 0.15855 | 0.00219
+0 | 1030.09 | 1.066 | 0.57218 | 0.57218 | 0.56931 | 0.00375
+1 | 1246.92 | 1.892 | 0.25229 | 0.25229 | 0.25354 | 0.00290
+2 | 1463.78 | 4.786 | 0.01406 | 0.01406 | 0.01377 | 0.00032
largest |P tempering - P integral| (1): 0.00287
largest deviation / SE (1): 1.01
ensembles 200, burn-in 500, kept sweeps 6000 (counts)
effective draws, central mode: 17391
sweeps per cold mode change: 6.3
beta cold | beta hot | exchange sampled | exchange integral (all 1)
1.000000 | 0.333333 | 0.5174 | 0.5165
0.333333 | 0.111111 | 0.5997 | 0.6005
0.111111 | 0.037037 | 0.6330 | 0.6328
0.037037 | 0.012346 | 0.5550 | 0.5550
0.012346 | 0.004115 | 0.5742 | 0.5741
0.004115 | 0.001372 | 0.6142 | 0.6132
0.001372 | 0.000000 | 0.6452 | 0.6453
harmonic exchange rate at beta ratio 3 (1): 0.6667
barrier from central mode to mode +1, in E (1): 1749.6
plain chains leaving their mode: 0 of 500
order cost m=1 (1): equal-slope 1.090, weighted 1.057, direct 1.050
order cost m=2 (1): weighted 4.230, direct 4.165
spacing suggested for 1000:1 neighbour odds: 5.03 nm
cost there (1): target 6.908, direct 5.417; direct odds 225:1
calibration, 4000 trials (1): stated 0.4915, correct 0.4868, SE 0.0074
film index +0.005: shift -3.414 nm, central P 0.5757
film dispersion -3e-05 /nm: shift 0.003 nm, central P 0.5854
reflectance scale +2 %: shift 0.868 nm, central P 0.5438
polished back face adds R (1): 0.1609; 1 % of it: 0.00161
channel width 1 nm changes R by at most (1): 2.89e-06
birefringence 0.05, off-cut 4 deg: R change (1) 2.55e-05
```
